# Field singularity at a metal corner between an air gap and dielectric: verification in Python

```python
"""
Result under test: at a right-angled metal edge with air beside it and a
dielectric k filling the half-space above, the potential measured from the metal
scales as r**nu, nu = (2/pi)*arctan(sqrt(1+2/k)).
Symbols: r distance from edge; theta angle from the air-dielectric plane;
u potential difference from the metal (V); A leading amplitude (V/nm**nu).
Metal: x<0,y<0. Air: x>0,y<0. Dielectric: y>0. Lengths in nm.
The Laplace solver knows nothing of nu. Radii far below an atom are used only
to test the mathematical limit of the continuum problem.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.interpolate import RegularGridInterpolator


def exponent(ratio):
    """Leading exponent; ratio = permittivity above / permittivity beside."""
    return 2 / np.pi * np.arctan(np.sqrt(1 + 2 / ratio))


def angular_spectrum(k, n_air=200):
    """Four lowest exponents from linear finite elements in theta."""
    n = 3 * n_air
    h = np.pi / 2 / n_air
    eps = np.where(np.arange(n) < n_air, 1.0, k)
    stiff = np.zeros((n + 1, n + 1))
    mass = np.zeros((n + 1, n + 1))
    for e in range(n):
        block = np.ix_([e, e + 1], [e, e + 1])
        stiff[block] += eps[e] / h * np.array([[1, -1], [-1, 1]])
        mass[block] += eps[e] * h / 6 * np.array([[2, 1], [1, 2]])
    values = eigh(stiff[1:-1, 1:-1], mass[1:-1, 1:-1],
                  eigvals_only=True, subset_by_index=[0, 3])
    return np.sqrt(values)


# ---- example inputs ----
width, gap, height = 20.0, 20.0, 40.0
bias, k_low = 1.0, 2.7
radius, liner, k_liner = 2.0, 2.0, 5.0
far_top = 150.0


def half_axis(first, ratio, end):
    """Nodes from 0 to end, geometrically graded, with a node at 2 nm."""
    n1 = int(np.ceil(np.log(2.0 / first) / np.log(ratio)))
    n2 = int(np.ceil(np.log(end / 2.0) / np.log(ratio)))
    return np.concatenate(([0.0], np.geomspace(first, 2.0, n1 + 1),
                           np.geomspace(2.0, end, n2 + 1)[1:]))


def solve_lines(k_up, k_side, first=1e-4, ratio=1.12, liner_k=None,
                round_radius=0.0, screening=None):
    """Part of a periodic array of lines at alternating potentials:
    Dirichlet at mid-gap, symmetry elsewhere."""
    x = np.concatenate((-half_axis(first, ratio, width / 2)[:0:-1],
                        half_axis(first, ratio, gap / 2)))
    y = np.concatenate((-half_axis(first, ratio, height / 2)[:0:-1],
                        half_axis(first, ratio, far_top)))
    nx, ny = len(x), len(y)
    dx, dy = np.diff(x), np.diff(y)
    xc = (x[:-1] + dx / 2)[:, None]
    yc = (y[:-1] + dy / 2)[None, :]
    eps = np.where(yc > 0, k_up, k_side) + 0 * xc
    if liner_k is not None:
        eps = np.where((yc < 0) & (xc > 0) & (xc < liner), liner_k, eps)
    metal_cell = (xc < 0) & (yc < 0)
    if screening is not None:
        eps = np.where(metal_cell, 1.0, eps)
    gx = np.zeros((nx - 1, ny))
    strip = eps * dy[None, :] / 2
    gx[:, :-1] += strip
    gx[:, 1:] += strip
    gx /= dx[:, None]
    gy = np.zeros((nx, ny - 1))
    strip = eps * dx[:, None] / 2
    gy[:-1] += strip
    gy[1:] += strip
    gy /= dy[None, :]
    index = np.arange(nx * ny).reshape(nx, ny)
    a = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    b = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    g = np.concatenate((gx.ravel(), gy.ravel()))
    size = nx * ny
    diagonal = np.bincount(a, g, size) + np.bincount(b, g, size)
    X, Y = np.meshgrid(x, y, indexing="ij")
    metal = (X <= 0) & (Y <= 0)
    if round_radius > 0:
        p = round_radius
        outside = (X + p)**2 + (Y + p)**2 > p * p * (1 + 1e-12)
        metal &= ~((X > -p) & (Y > -p) & outside)
    if screening is not None:
        quarter = metal_cell * dx[:, None] * dy[None, :] / 4 / screening**2
        node_mass = np.zeros((nx, ny))
        for si in (slice(None, -1), slice(1, None)):
            for sj in (slice(None, -1), slice(1, None)):
                node_mass[si, sj] += quarter
        diagonal = diagonal + node_mass.ravel()
        metal[:] = False
    matrix = (coo_matrix((np.concatenate((-g, -g)),
                          (np.concatenate((a, b)), np.concatenate((b, a)))),
                         shape=(size, size)) + diags(diagonal)).tocsr()
    fixed = metal.copy()
    fixed[-1, :] = True
    u = np.zeros(size)
    u[index[-1]] = bias / 2
    free = np.flatnonzero(~fixed.ravel())
    rhs = -(matrix @ u)[free]
    factor = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    u[free] = factor.solve(rhs)
    arc_field = None
    if round_radius > 0:
        p = round_radius
        wx = np.where(np.isclose(X, -p), 0.5, (X > -p) * 1.0)
        wy = np.where(np.isclose(Y, -p), 0.5, (Y > -p) * 1.0)
        weight = (wx * wy * metal).ravel()
        m = metal.ravel()
        charge = np.sum(g * (weight[a] * ~m[b] * u[b] + weight[b] * ~m[a] * u[a]))
        arc_field = charge / (np.pi * p / 2)
    return x, y, u.reshape(nx, ny), arc_field


def side_field(solution, r):
    """Normal field (V/nm) at the side wall, r below the edge."""
    x, y, u, _ = solution
    i0, i = np.searchsorted(x, 0.0), np.searchsorted(x, 0.01 * r)
    e = (u[i] - u[i0]) / x[i]
    below = y < 0
    return np.interp(np.log(r), np.log(-y[below])[::-1], e[below][::-1])


def top_field(solution, r):
    """Normal field (V/nm) at the metal top, r from the edge."""
    x, y, u, _ = solution
    j0, j = np.searchsorted(y, 0.0), np.searchsorted(y, 0.01 * r)
    e = (u[:, j] - u[:, j0]) / y[j]
    left = x < 0
    return np.interp(np.log(r), np.log(-x[left])[::-1], e[left][::-1])


def raw_slope(solution, r1=3e-5, r2=3e-4):
    """d ln u / d ln r along the interface, straight from the solver."""
    x, y, u, _ = solution
    right = x > 0
    logs = np.interp(np.log([r1, r2]), np.log(x[right]),
                     np.log(u[right, np.searchsorted(y, 0.0)]))
    return (logs[1] - logs[0]) / np.log(r2 / r1)


def projection(solution, r, k):
    """Permittivity-weighted projection of u on the lowest angular mode."""
    x, y, u, _ = solution
    nu = exponent(k)
    t, w = np.polynomial.legendre.leggauss(60)
    th_air, w_air = -np.pi / 4 + np.pi / 4 * t, np.pi / 4 * w
    th_up, w_up = np.pi / 2 + np.pi / 2 * t, np.pi / 2 * w
    b = np.sin(nu * np.pi / 2) / np.sin(nu * np.pi)
    phi = np.concatenate((np.sin(nu * (th_air + np.pi / 2)),
                          b * np.sin(nu * (np.pi - th_up))))
    theta = np.concatenate((th_air, th_up))
    weight = np.concatenate((w_air, k * w_up))
    points = np.column_stack((r * np.cos(theta), r * np.sin(theta)))
    values = RegularGridInterpolator((x, y), u)(points)
    return np.sum(weight * values * phi) / np.sum(weight * phi**2)


# ---- angular spectrum against the closed form ----
worst = 0.0
for k in (0.3, 1.0, 2.7, 12.0, 1000.0):
    nu = exponent(k)
    found = angular_spectrum(k)
    worst = max(worst, np.max(np.abs(found - [nu, 2 - nu, 2, 2 + nu])))
assert worst < 5e-4
spectrum = angular_spectrum(k_low)

# ---- full device solution against the local law ----
nu = exponent(k_low)
sharp = solve_lines(k_low, 1.0, first=1e-6)
slope = raw_slope(sharp)
assert abs(slope - nu) < 5e-3
radii = np.array([0.01, 0.1, 1.0, 4.0, 8.0])
proj = np.array([projection(sharp, r, k_low) for r in radii])
assert np.all(proj > 0)
proj_slope = np.polyfit(np.log(radii), np.log(proj), 1)[0]
assert abs(proj_slope - nu) < 5e-3
amplitude = proj[2]          # radius 1 nm, so the power of r is one
coarse = solve_lines(k_low, 1.0, ratio=1.25)
grid_change = projection(coarse, 1.0, k_low) / amplitude - 1
assert abs(grid_change) < 0.03

# ---- field ratio and angular uniformity near the edge ----
ratio_law = np.sqrt(2 * k_low / (k_low + 1))
ratio_found = side_field(sharp, 1e-3) / top_field(sharp, 1e-3)
assert abs(ratio_found / ratio_law - 1) < 0.01
xs, ys, us, _ = sharp
ux, uy = np.gradient(us, xs, ys)
magnitude = np.hypot(ux, uy)
i0, j0 = np.searchsorted(xs, 0.0), np.searchsorted(ys, 0.0)
m = np.searchsorted(xs, 1e-3) - i0
r_diag = np.hypot(xs[i0 + m], ys[j0 + m])
uniform = [magnitude[i0 + m, j0 - m] / side_field(sharp, r_diag),
           magnitude[i0 + m, j0 + m] / top_field(sharp, r_diag),
           magnitude[i0 - m, j0 + m] / top_field(sharp, r_diag)]
assert np.max(np.abs(np.array(uniform) - 1)) < 0.015

# ---- completely filled structure ----
filled = solve_lines(1.0, 1.0, first=1e-6)
filled_slope = raw_slope(filled)
assert abs(filled_slope - exponent(1.0)) < 5e-3

# ---- liner: exponent must follow the ratio of the two permittivities ----
lined = solve_lines(k_low, 1.0, first=1e-6, liner_k=k_liner)
nu_lined = exponent(k_low / k_liner)
lined_slope = raw_slope(lined)
assert abs(lined_slope - nu_lined) < 0.01

# ---- rounded edge, with a grid check for its stepped outline ----
rounded_a = solve_lines(k_low, 1.0, round_radius=radius)
rounded = solve_lines(k_low, 1.0, first=1e-3, ratio=1.06, round_radius=radius)
assert abs(rounded_a[3] / rounded[3] - 1) < 0.05

# ---- metal screening from a rough copper electron density ----
density = 8.5e28
fermi = const.hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * const.m_e)
screen = 1e9 * np.sqrt(2 * const.epsilon_0 * fermi / (3 * const.e**2 * density))
screened = solve_lines(k_low, 1.0, screening=screen)

# ---- tunnelling: lower bound on WKB exponent for the free-electron mass and
# no image force, so that the barrier is never below phi-eV ----
work_air, barrier_diel = 4.5, 3.0


def wkb_bound(barrier):
    kappa = np.sqrt(2 * const.m_e * const.e * (barrier - bias)) / const.hbar
    return 2 * kappa * gap * 1e-9


strength, ionization = 5.0, 12.0
to_mv = 10.0                 # 1 V/nm = 10 MV/cm
print(f"line width, gap, height: {width:.0f}, {gap:.0f}, {height:.0f} nm")
print(f"bias between lines (alternating potentials): {bias:.1f} V; dielectric k: {k_low:.1f}")
for k in (1.0, 2.0, 2.7, 4.0, 7.0):
    print(f"nu for k={k:.1f}: {exponent(k):.4f}")
print(f"nu for k 10% lower, higher: {exponent(.9*k_low):.4f}, {exponent(1.1*k_low):.4f}")
print("angular eigenproblem, four lowest exponents:", np.round(spectrum, 4))
print(f"largest spectrum error over five k: {worst:.1e}")
print(f"raw slope of u near edge, air gap: {slope:.4f}")
print(f"slope of projected u, 0.01 to 8 nm: {proj_slope:.4f}")
print(f"raw slope near edge, filled structure: {filled_slope:.4f}")
print(f"amplitude A: {amplitude:.4f} V/nm^nu")
print(f"change of A on coarse grid: {100*grid_change:.2f} %")
print(f"air/dielectric field ratio, law: {ratio_law:.4f}")
print(f"air/dielectric field ratio, solver at 0.001 nm: {ratio_found:.4f}")
print("diagonal/wall field, air, dielectric 45, 135 deg:", np.round(uniform, 4))
print(f"mean gap field V/s: {to_mv*bias/gap:.3f} MV/cm")
for r in (0.1, 1.0, 2.0, 4.0):
    law = nu * amplitude * r**(nu - 1)
    print(f"side-wall field at {r:.1f} nm, law, full: {to_mv*law:.3f}, "
          f"{to_mv*side_field(sharp, r):.3f} MV/cm")
print(f"top field at 1 nm, full: {to_mv*top_field(sharp, 1.0):.3f} MV/cm")
for r in (0.1, 1.0):
    print(f"side-wall field at {r:.1f} nm, filled: {to_mv*side_field(filled, r):.3f} MV/cm")
    print(f"air-gap/filled side-wall field at {r:.1f} nm: "
          f"{side_field(sharp, r)/side_field(filled, r):.3f}")
print(f"corner radius: {radius:.1f} nm")
print(f"mean air field on rounded edge: {to_mv*rounded[3]:.3f} MV/cm")
print(f"change of that field between grids: {100*(rounded_a[3]/rounded[3]-1):.2f} %")
print(f"rounding changes side-wall field at 4 nm by: "
      f"{100*(side_field(rounded, 4.0)/side_field(sharp, 4.0)-1):.1f} %")
print(f"liner thickness, k (rough): {liner:.1f} nm, {k_liner:.1f}")
print(f"exponent inside liner, law, solver: {nu_lined:.4f}, {lined_slope:.4f}")
print(f"side-wall field at 1 nm with liner: {to_mv*side_field(lined, 1.0):.3f} MV/cm")
print(f"copper electron density (rough): {density:.1e} m^-3")
print(f"Thomas-Fermi screening length: {screen:.4f} nm")
print(f"Thomas-Fermi model changes side-wall field at 1 nm (sign model-dependent) by: "
      f"{100*(side_field(screened, 1.0)/side_field(sharp, 1.0)-1):.1f} %")
print(f"barriers, air and dielectric (rough): {work_air:.1f}, {barrier_diel:.1f} eV")
print(f"WKB exponent at least, air, dielectric: {wkb_bound(work_air):.0f}, "
      f"{wkb_bound(barrier_diel):.0f}")
print(f"dielectric strength (rough): {strength:.0f} MV/cm")
print(f"mean (not peak) rounded-edge field / strength: {to_mv*rounded[3]/strength:.3f}")
print(f"electron energy from bias, gas ionization (rough): {bias:.0f}, {ionization:.0f} eV")
print("all assertions hold")
```

Running it gives:

```
line width, gap, height: 20, 20, 40 nm
bias between lines (alternating potentials): 1.0 V; dielectric k: 2.7
nu for k=1.0: 0.6667
nu for k=2.0: 0.6082
nu for k=2.7: 0.5871
nu for k=4.0: 0.5641
nu for k=7.0: 0.5399
nu for k 10% lower, higher: 0.5942, 0.5811
angular eigenproblem, four lowest exponents: [0.5871 1.4129 2.     2.5872]
largest spectrum error over five k: 5.5e-05
raw slope of u near edge, air gap: 0.5879
slope of projected u, 0.01 to 8 nm: 0.5871
raw slope near edge, filled structure: 0.6670
amplitude A: 0.1433 V/nm^nu
change of A on coarse grid: 0.01 %
air/dielectric field ratio, law: 1.2081
air/dielectric field ratio, solver at 0.001 nm: 1.2084
diagonal/wall field, air, dielectric 45, 135 deg: [1.0008 0.9999 1.0009]
mean gap field V/s: 0.500 MV/cm
side-wall field at 0.1 nm, law, full: 2.177, 2.191 MV/cm
side-wall field at 1.0 nm, law, full: 0.841, 0.887 MV/cm
side-wall field at 2.0 nm, law, full: 0.632, 0.701 MV/cm
side-wall field at 4.0 nm, law, full: 0.475, 0.581 MV/cm
top field at 1 nm, full: 0.677 MV/cm
side-wall field at 0.1 nm, filled: 1.482 MV/cm
air-gap/filled side-wall field at 0.1 nm: 1.479
side-wall field at 1.0 nm, filled: 0.744 MV/cm
air-gap/filled side-wall field at 1.0 nm: 1.192
corner radius: 2.0 nm
mean air field on rounded edge: 1.610 MV/cm
change of that field between grids: -0.66 %
rounding changes side-wall field at 4 nm by: 5.8 %
liner thickness, k (rough): 2.0 nm, 5.0
exponent inside liner, law, solver: 0.7250, 0.7249
side-wall field at 1 nm with liner: 0.377 MV/cm
copper electron density (rough): 8.5e+28 m^-3
Thomas-Fermi screening length: 0.0553 nm
Thomas-Fermi model changes side-wall field at 1 nm (sign model-dependent) by: 4.4 %
barriers, air and dielectric (rough): 4.5, 3.0 eV
WKB exponent at least, air, dielectric: 383, 290
dielectric strength (rough): 5 MV/cm
mean (not peak) rounded-edge field / strength: 0.322
electron energy from bias, gas ionization (rough): 1, 12 eV
all assertions hold
```
